# How fast the tunnelling front advances into silica traps: a program that tests the result

```python
"""Advance of the tunnelling front into oxide traps.

Result under test: if the electron AMPLITUDE decays as exp(-kappa*x), the
trap exchange time is tau0*exp(2*kappa*x), and the accessible depth grows by
ln(10)/(2*kappa) per decade of time.
Symbols: kappa amplitude decay constant (1/nm), x or d depth from silicon (nm),
phi barrier above the electron energy (eV), tau0 exchange time
extrapolated to x = 0 (s),
N trap density, gamma Euler's constant, Gamma resonance width (eV).
Complex resonance energies from wave matching test the exchange time.
Quadrature and root finding on trap occupancies take that time as given and
test the advance. Airy functions test the local decay of the penetrating wave
in a tilted barrier, not the exchange time of a trap there.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import airy

mp.mp.dps = 40

# Round model parameters
kappa = 5.9                 # 1/nm
mass_oxide = 0.42           # electron masses
mass_silicon = 0.9          # electron masses, motion normal to interface
energy_silicon = 0.05       # eV above the silicon band edge
tau0 = 1e-10                # s
trap_density_cm3 = 1e18     # 1/cm^3
thickness = 5.0             # nm
field = 0.1                 # V/nm
field_depth = 2.0           # nm
transverse_k = 0.5          # 1/nm

hbar_eVs = const.hbar / const.e
# hbar^2/(2 m_e) in eV nm^2
kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
phi = kinetic * kappa**2 / mass_oxide
advance = np.log(10) / (2 * kappa)


# --- Resonance of a delta-well trap coupled to a silicon half space ---
def matching_determinant(energy, depth):
    k = mp.sqrt(mass_silicon * energy / kinetic)
    q = mp.sqrt(mass_oxide * (phi + energy_silicon - energy) / kinetic)
    decay = mp.exp(-q * depth)
    # unknowns: outgoing wave, growing wave, decaying wave, wave beyond trap
    matrix = mp.matrix([
        [1, -decay, -1, 0],
        [-1j * k / mass_silicon, -q * decay / mass_oxide, q / mass_oxide, 0],
        [0, 1, decay, -1],
        [0, -q, q * decay, 2 * kappa - q]])
    return mp.det(matrix)


def resonance_width(depth):
    start = mp.mpc(energy_silicon, 0)
    second = mp.mpc(energy_silicon, -1e-7)
    root = mp.findroot(lambda e: matching_determinant(e, depth),
                       (start, second), solver="secant")
    return float(-2 * root.imag)


k_silicon = np.sqrt(mass_silicon * energy_silicon / kinetic)
eta = k_silicon * mass_oxide / (kappa * mass_silicon)
width_prefactor = 8 * phi * eta / (1 + eta**2)
for depth in (1.0, 1.5, 2.0):
    predicted = width_prefactor * np.exp(-2 * kappa * depth)
    # leading-order formula: corrections scale as exp(-2 kappa d)
    assert abs(resonance_width(depth) / predicted - 1) < 3e-3


def depth_from_resonance(time):
    return brentq(lambda d: np.log(hbar_eVs / resonance_width(d) / time),
                  1.0, 2.0, xtol=1e-9)


advance_resonance = depth_from_resonance(1e-8) - depth_from_resonance(1e-9)
assert abs(advance_resonance / advance - 1) < 1e-3


# --- Occupancy profile and its front ---
def occupancy(x, time, prefactor=tau0):
    return -np.expm1(-time / prefactor * np.exp(-2 * kappa * x))


def depth_at_level(level, time):
    return brentq(lambda x: occupancy(x, time) - level, 0, thickness)


def front_depth(time):
    return np.log(time / tau0) / (2 * kappa)


width = np.log(np.log(10) / np.log(10 / 9)) / (2 * kappa)
for time in (1e-3, 1.0, 1e3):
    measured = depth_at_level(0.1, time) - depth_at_level(0.9, time)
    assert abs(measured - width) < 1e-8
    step = depth_at_level(0.5, 10 * time) - depth_at_level(0.5, time)
    assert abs(step - advance) < 1e-8
    assert abs(depth_at_level(1 - np.exp(-1), time) - front_depth(time)) < 1e-8
assert width > advance

# --- Filled sheet density for uniform traps ---
grid = np.linspace(0, thickness, 20001)


def mean_filled_depth(time, prefactor=tau0):
    return simpson(occupancy(grid, time, prefactor), x=grid)


for time in (1e-6, 1.0, 1e3):
    formula = (np.log(time / tau0) + np.euler_gamma) / (2 * kappa)
    assert abs(mean_filled_depth(time) - formula) < 1e-7
sheet_per_decade = trap_density_cm3 * advance * 1e-7

# --- Depth-independent spread of the prefactor ---
spread = np.logspace(-12, -8, 41)


def spread_advance(time):
    return np.mean([mean_filled_depth(10 * time, p)
                    - mean_filled_depth(time, p) for p in spread])


late_advance = spread_advance(1.0)
early_advance = spread_advance(1e-10)
assert abs(late_advance / advance - 1) < 1e-6
assert early_advance < 0.9 * advance

# --- Tilted barrier: local decay against the exact Airy solution ---
kappa_local = kappa * np.sqrt(1 - field * field_depth / phi)
scale = (mass_oxide * field / kinetic) ** (1 / 3)
_, _, bi, bi_prime = airy(scale * (phi / field - field_depth))
probability_slope = 2 * scale * bi_prime / bi
# slowly-varying-barrier formula omits the amplitude prefactor
assert abs(probability_slope / (2 * kappa_local) - 1) < 3e-3
advance_field = np.log(10) / (2 * kappa_local)
assert advance_field > advance

# --- Worked numbers ---
print(f"amplitude decay constant: {kappa:.1f} 1/nm")
print(f"probability decay constant: {2 * kappa:.1f} 1/nm")
print(f"oxide effective mass: {mass_oxide:.2f} electron masses")
print(f"implied barrier: {phi:.3f} eV")
print(f"ln(10): {np.log(10):.4f}")
print(f"advance per decade: {advance:.4f} nm")
print(f"advance if 5.9/nm were for probability: {2 * advance:.4f} nm")
print(f"time factor for 1 nm more depth: {np.exp(2 * kappa):.3e}")
print(f"transverse wavenumber: {transverse_k:.1f} 1/nm")
kappa_shift = np.sqrt(1 + (transverse_k / kappa)**2) - 1
print(f"resulting rise of kappa: {100 * kappa_shift:.2f} percent")
print(f"silicon mass in resonance model: {mass_silicon:.1f} electron masses")
print(f"energy above silicon band edge: {energy_silicon:.2f} eV")
print(f"eta in resonance model: {eta:.4f}")
print(f"resonance width prefactor: {width_prefactor:.3f} eV")
print(f"bare resonance time prefactor: {hbar_eVs / width_prefactor:.2e} s")
for depth in (1.0, 1.5, 2.0):
    print(f"matched resonance width at {depth:.1f} nm: "
          f"{resonance_width(depth):.3e} eV")
print(f"advance from matched resonances: {advance_resonance:.4f} nm")
print(f"model tau0: {tau0:.1e} s")
for time in (1e-6, 1e-3, 1.0, 1e3, 1e8):
    print(f"front depth at {time:.0e} s: {front_depth(time):.3f} nm")
for depth in (1.0, 2.0, 3.0):
    print(f"time to reach {depth:.0f} nm: "
          f"{tau0 * np.exp(2 * kappa * depth):.2e} s")
print(f"occupancy at front depth: {occupancy(front_depth(1.0), 1.0):.3f}")
print(f"10-90 percent front width: {width:.3f} nm")
print(f"oxide thickness: {thickness:.1f} nm")
print(f"trap density: {trap_density_cm3:.1e} 1/cm^3")
print(f"mean filled depth at 1 s: {mean_filled_depth(1.0):.3f} nm")
print(f"offset gamma/(2 kappa): {np.euler_gamma / (2 * kappa):.3f} nm")
print(f"sheet density filled per decade: {sheet_per_decade:.2e} 1/cm^2")
print(f"tau0 spread: {spread[0]:.0e} to {spread[-1]:.0e} s")
print(f"spread tau0, advance 1 to 10 s: {late_advance:.4f} nm")
print(f"spread tau0, advance 1e-10 to 1e-9 s: {early_advance:.4f} nm")
print(f"oxide field: {field:.1f} V/nm")
print(f"local kappa with field at {field_depth:.0f} nm: "
      f"{kappa_local:.3f} 1/nm")
print(f"Airy probability slope there: {probability_slope:.3f} 1/nm")
print(f"local-kappa estimate of advance there: {advance_field:.4f} nm")
print("all good")
```

Running it gives:

```
amplitude decay constant: 5.9 1/nm
probability decay constant: 11.8 1/nm
oxide effective mass: 0.42 electron masses
implied barrier: 3.158 eV
ln(10): 2.3026
advance per decade: 0.1951 nm
advance if 5.9/nm were for probability: 0.3903 nm
time factor for 1 nm more depth: 1.333e+05
transverse wavenumber: 0.5 1/nm
resulting rise of kappa: 0.36 percent
silicon mass in resonance model: 0.9 electron masses
energy above silicon band edge: 0.05 eV
eta in resonance model: 0.0860
resonance width prefactor: 2.156 eV
bare resonance time prefactor: 3.05e-16 s
matched resonance width at 1.0 nm: 1.617e-05 eV
matched resonance width at 1.5 nm: 4.432e-08 eV
matched resonance width at 2.0 nm: 1.214e-10 eV
advance from matched resonances: 0.1951 nm
model tau0: 1.0e-10 s
front depth at 1e-06 s: 0.781 nm
front depth at 1e-03 s: 1.366 nm
front depth at 1e+00 s: 1.951 nm
front depth at 1e+03 s: 2.537 nm
front depth at 1e+08 s: 3.512 nm
time to reach 1 nm: 1.33e-05 s
time to reach 2 nm: 1.78e+00 s
time to reach 3 nm: 2.37e+05 s
occupancy at front depth: 0.632
10-90 percent front width: 0.261 nm
oxide thickness: 5.0 nm
trap density: 1.0e+18 1/cm^3
mean filled depth at 1 s: 2.000 nm
offset gamma/(2 kappa): 0.049 nm
sheet density filled per decade: 1.95e+10 1/cm^2
tau0 spread: 1e-12 to 1e-08 s
spread tau0, advance 1 to 10 s: 0.1951 nm
spread tau0, advance 1e-10 to 1e-9 s: 0.1326 nm
oxide field: 0.1 V/nm
local kappa with field at 2 nm: 5.710 1/nm
Airy probability slope there: 11.403 1/nm
local-kappa estimate of advance there: 0.2016 nm
all good
```
